# Three zero-field transitions of BaTiO3 from an eighth-order Landau energy

**Question**

I am trying to get the phase sequence of barium titanate out of the eighth-order Landau coefficients known as the Li–Cross–Chen set. The quadratic coefficient is $a=\alpha_0(T-T_0)$, with $\alpha_0=4.124\times10^5$ J m/(C² K) and $T_0=388.15$ K (115 °C). The others do not depend on temperature:

- fourth order, in J m⁵/C⁴: $\alpha_{11}=-2.097\times10^8$, $\alpha_{12}=7.974\times10^8$;
- sixth order, in J m⁹/C⁶: $\alpha_{111}=1.294\times10^9$, $\alpha_{112}=-1.950\times10^9$, $\alpha_{123}=-2.500\times10^9$;
- eighth order, in J m¹³/C⁸: $\alpha_{1111}=3.863\times10^{10}$, $\alpha_{1112}=2.529\times10^{10}$, $\alpha_{1122}=1.637\times10^{10}$, $\alpha_{1123}=1.367\times10^{10}$.

Setting $a=0$ gives me one temperature, 115 °C, and nothing else changes sign on cooling. How can one temperature-dependent coefficient produce three transitions? At what temperatures do they occur at zero field, and how large is the polarization jump at each? I am also unsure what "jump" means when the polarization changes direction.

**Answer**

The condition $a=0$ marks where the cubic state stops being a local minimum. A first-order transition is located differently: two separate minima must have equal energy. One varying coefficient can produce several such crossings, because $a$ multiplies $|\mathbf P|^2$ and therefore favours states of different polarization magnitude by different amounts.

I assume a homogeneous, stress-free, single-domain crystal with no electric field, including no depolarizing field. SI units are kept because the coefficients are defined in them.

**The energy and its three special directions**

Write $x=P_1^2$, $y=P_2^2$, $z=P_3^2$ and $s=x+y+z=|\mathbf P|^2$. The energy density relative to the unpolarized state is

$$
\begin{aligned}
G={}&as+\alpha_{11}(x^2+y^2+z^2)+\alpha_{12}(xy+yz+zx)\\
&+\alpha_{111}(x^3+y^3+z^3)+\alpha_{123}xyz\\
&+\alpha_{112}[x^2(y+z)+y^2(z+x)+z^2(x+y)]\\
&+\alpha_{1111}(x^4+y^4+z^4)\\
&+\alpha_{1112}[x^3(y+z)+y^3(z+x)+z^3(x+y)]\\
&+\alpha_{1122}(x^2y^2+y^2z^2+z^2x^2)+\alpha_{1123}xyz\,s .
\end{aligned}
$$

The candidates are the tetragonal state T along [001], the orthorhombic state O along [011] and the rhombohedral state R along [111]. On each of these axes, reflections and exchanges of the cube axes force the gradient of $G$ to lie along the axis. A state that is stationary with respect to its magnitude is then stationary in all three components. Whether it is also the lowest state must be checked separately, which I do below.

For T, $z=s$ and $x=y=0$, so the fourth-, sixth- and eighth-order coefficients are $\alpha_{11}$, $\alpha_{111}$ and $\alpha_{1111}$.

For O, $y=z=s/2$ and $x=0$. The two fourth-order sums are $2(s/2)^2=s^2/2$ and $(s/2)^2=s^2/4$. Those multiplying $\alpha_{111}$ and $\alpha_{112}$ are both $2(s/2)^3=s^3/4$. Those multiplying $\alpha_{1111}$ and $\alpha_{1112}$ are both $2(s/2)^4=s^4/8$, while $\alpha_{1122}$ multiplies $s^4/16$. Terms containing $xyz$ vanish.

For R, $x=y=z=s/3$. Both fourth-order sums have three terms and equal $3(s/3)^2=s^2/3$. The sixth-order sums have 3, 6 and 1 terms, each $s^3/27$. The eighth-order sums have 3, 6, 3 and 3 terms, each $s^4/81$.

In every case

$$G=as+f(s),\qquad f(s)=bs^2+cs^3+ds^4,$$

with

$$
\begin{aligned}
b_O&=\frac{2\alpha_{11}+\alpha_{12}}4,\qquad
c_O=\frac{\alpha_{111}+\alpha_{112}}4,\\
d_O&=\frac{2\alpha_{1111}+2\alpha_{1112}+\alpha_{1122}}{16},\\
b_R&=\frac{\alpha_{11}+\alpha_{12}}3,\qquad
c_R=\frac{3\alpha_{111}+6\alpha_{112}+\alpha_{123}}{27},\\
d_R&=\frac{\alpha_{1111}+2\alpha_{1112}+\alpha_{1122}+\alpha_{1123}}{27}.
\end{aligned}
$$

In the SI units given above, the values are

- T: $b=-2.097\times10^8$, $c=1.294\times10^9$, $d=3.863\times10^{10}$;
- O: $b=9.45\times10^7$, $c=-1.64\times10^8$, $d=9.0131\times10^9$;
- R: $b=1.959\times10^8$, $c=-3.8215\times10^8$, $d=4.4167\times10^9$.

Since $c_O$ and $c_R$ are negative, you cannot drop the eighth-order terms from this set. The energy would then fall without limit along [011] and [111].

**Cubic to tetragonal**

The cubic state C has $G=0$. Along [001], divide the energy by $s>0$:

$$\frac Gs=a+h(s),\qquad h(s)=bs+cs^2+ds^3.$$

A polar state first reaches zero energy when $a=-h_{\min}$. At the minimum of $h$,

$$h'(s)=b+2cs+3ds^2=0.$$

The product of the two roots is $b/(3d)$, which is negative here, so there is one positive root:

$$s=\frac{-c+\sqrt{c^2-3bd}}{3d}.$$

This point is also stationary in energy: from $G=s(a+h)$ we get $G'=(a+h)+sh'$, and both parts vanish. Inserting the T coefficients gives

$$
s=\frac{-1.294\times10^9+5.0967\times10^9}{1.1589\times10^{11}}
=0.03281\ \mathrm{C^2/m^4}.
$$

The quadratic coefficient at the transition follows from $a=-h(s)$:

$$
\begin{aligned}
a&=-s(b+cs+ds^2)\\
&=0.032813\,(20.97-4.246-4.159)\times10^7\\
&=4.123\times10^6\ \mathrm{J\,m/C^2}.
\end{aligned}
$$

Dividing by $\alpha_0$ gives $T-T_0=10.00$ K. Thus $T_{CT}=398.1$ K, or 125.0 °C, and the polarization jumps from zero to $\sqrt{0.032813}=0.1811$ C/m².

The transition lies above $T_0$ because $b<0$: the fourth-order term lowers the energy of a finite polarization while the cubic state is still locally stable. If $b$ approached zero from below with $c>0$, the root would approach $s=0$ and the jump would disappear.

A second limit shows the weight of the eighth order. For $d\to0$, expanding the square root as $c-3bd/(2c)$ gives $s\to-b/(2c)$, and then $a=-(bs+cs^2)=b^2/(4c)$. With the present $b$ and $c$ this would put the C–T transition about 20.6 K above $T_0$ instead of 10.0 K. At the true transition $cs$ and $ds^2$ are almost equal, as the arithmetic above shows, so the eighth-order term is no small correction.

**Tetragonal to orthorhombic, and orthorhombic to rhombohedral**

Now neither state has zero energy. At a given temperature, each polar minimum satisfies

$$\frac{dG}{ds}=a+2bs+3cs^2+4ds^3=0.$$

Take its largest real root for each phase, insert it into $G$, and call the result $g(T)$. The transition is the zero of

$$D(T)=g_{\rm high}(T)-g_{\rm low}(T),$$

where "high" and "low" refer to the phases above and below the transition temperature.

The slope of $D$ is simple. When $T$ changes, $s$ changes too, but that contributes nothing at first order because $\partial G/\partial s=0$. The explicit dependence remains:

$$\frac{dg}{dT}=\alpha_0s,\qquad
\frac{dD}{dT}=\alpha_0(s_{\rm high}-s_{\rm low}).$$

You can therefore improve a trial temperature close to the transition by Newton's step

$$T_{\rm new}=T-\frac{D(T)}{\alpha_0(s_{\rm high}-s_{\rm low})},$$

solving the two cubic equations again after each step. Far from the transition the step can fail: at 380 K, $s_O$ is still smaller than $s_T$, and the step leads away from T–O. At that temperature the [011] root is stationary but is a saddle of the full energy: it is a local minimum against rotation only below about 310 K. The function $g(T)$ is still well defined there, and a bracketing root finder is safer. For T–O, $D$ changes sign between 250 and 380 K; for O–R, between 150 and 260 K.

The T–O solution is $T_{TO}=281.2$ K, or 8.0 °C, where $a=-4.4118\times10^7$ J m/C². The two minima are at $s_T=0.070601$ and $s_O=0.094713$ C²/m⁴. Inserting them, with the terms in the order $as$, $bs^2$, $cs^3$, $ds^4$ and in units of $10^6$ J/m³, gives

$$
\begin{aligned}
g_T&=-3.115-1.045+0.455+0.960=-2.745,\\
g_O&=-4.179+0.848-0.139+0.725=-2.745.
\end{aligned}
$$

The orthorhombic state pays more energy in the higher-order terms, but gains more from $as$ because its polarization is larger. The magnitude rises from $0.26571$ to $0.30775$ C/m², a jump of $0.0420$ C/m².

The O–R solution is $T_{OR}=202.2$ K, or −71.0 °C, with $a=-7.6694\times10^7$ J m/C². Here $s_O=0.119259$ and $s_R=0.136164$ C²/m⁴, and in the same units

$$
\begin{aligned}
g_O&=-9.146+1.344-0.278+1.823=-6.257,\\
g_R&=-10.443+3.632-0.965+1.518=-6.257,
\end{aligned}
$$

where the last digit of the sums is affected by rounding of the terms. The magnitude rises from $0.3453$ to $0.3690$ C/m², a jump of $0.0237$ C/m².

**Could a state of lower symmetry intervene?**

Equal energy of two chosen states does not prove that they are the lowest ones. The form of the temperature dependence makes a global search easy. For a general direction $\mathbf n$, write $G=as+f(s,\mathbf n)$ and minimize the part without temperature:

$$F(s)=\min_{\mathbf n}f(s,\mathbf n),\qquad
g(a)=\min_s[as+F(s)].$$

Draw $F$ against $s$. The equilibrium state at a given $a$ is where a straight line of slope $-a$ touches the curve from below. All equilibrium states therefore lie on the lower convex hull of $F$, which is the shape of a string pulled tight beneath the curve. Where the string bridges a gap, one straight line touches the curve from below at two states: they have equal energy at the same $a$, which is a first-order transition.

I evaluated $F$ on a grid of magnitudes and directions, including directions of low symmetry. The hull has three gaps. Their slopes reproduce the three transition temperatures within 0.02 K, and their ends agree with the values of $s$ above within one grid step. After the first, second and third gap the hull states lie along [001], [011] and [111], respectively, the last of these down to 0 K. This is a numerical search of finite resolution, not an algebraic proof, but it assumes none of the three phases in advance.

The same construction explains why the magnitude grows on cooling. Let $s_1$ and $s_2$ be equilibrium values at $a_1>a_2$. Each is at least as good as the other at its own temperature:

$$
a_1s_1+F(s_1)\le a_1s_2+F(s_2),\qquad
a_2s_2+F(s_2)\le a_2s_1+F(s_1).
$$

Adding these and cancelling $F$ gives $(a_1-a_2)(s_1-s_2)\le0$, hence $s_2\ge s_1$. The argument requires that temperature enters through $as$ alone. It need not hold for a set whose higher coefficients also vary with temperature.

**What the word "jump" covers**

The values above are changes of magnitude, $\Delta|\mathbf P|$. An electrode normal to a cube axis senses a component instead. Choose the variants

$$
\mathbf P_T=P_T(0,0,1),\quad
\mathbf P_O=\frac{P_O}{\sqrt2}(0,1,1),\quad
\mathbf P_R=\frac{P_R}{\sqrt3}(1,1,1),
$$

so that the third component stays positive throughout. On cooling through T–O it changes from $0.2657$ to $0.3078/\sqrt2=0.2176$ C/m². Through O–R it changes from $0.3453/\sqrt2=0.2442$ to $0.3690/\sqrt3=0.2130$ C/m². The component drops at both transitions although the magnitude rises, because the vector turns away from the cube axis. Between them, within the O phase, it grows from $0.2176$ to $0.2442$ C/m².

The third measure is the length of the vector change. For an angle $\theta$ between the old and new polarization,

$$|\Delta\mathbf P|^2=s_{\rm high}+s_{\rm low}-2\sqrt{s_{\rm high}s_{\rm low}}\cos\theta.$$

With the magnitudes fixed, the shortest change has the largest $\cos\theta$. For T–O the scalar product of the unit vectors is at most $1/\sqrt2$, so

$$
|\Delta\mathbf P|=\sqrt{0.07060+0.09471-0.11564}=0.2229\ \mathrm{C/m^2}.
$$

For O–R the largest value is $2/\sqrt6$, which gives

$$
|\Delta\mathbf P|=\sqrt{0.11926+0.13616-0.20809}=0.2176\ \mathrm{C/m^2}.
$$

These are much larger than the changes of magnitude, since most of the change is rotation. At C–T there is no earlier direction, and the magnitude and vector jumps coincide.

The main results, with jumps of magnitude, are:

| On cooling | Temperature | $\Delta\lvert\mathbf P\rvert$ |
|---|---|---|
| C–T | 398.1 K (125.0 °C) | 0.1811 C/m² (18.11 µC/cm²) |
| T–O | 281.2 K (8.0 °C) | 0.0420 C/m² (4.20 µC/cm²) |
| O–R | 202.2 K (−71.0 °C) | 0.0237 C/m² (2.37 µC/cm²) |

**Hysteresis and latent heat**

An equal-energy temperature is not necessarily where a sample switches. To see whether the old phase can survive, examine the matrix $\partial^2G/\partial P_i\partial P_j$. Since the field is $E_i=\partial G/\partial P_i$, this matrix is the stiffness of the polarization against a small field. All its eigenvalues are positive in both phases at each transition. For the cubic state they equal $2a=8.25\times10^6$ J m/C². The smallest eigenvalues at T–O are $2.27\times10^7$ in T and $5.07\times10^7$ J m/C² in O. Both phases are thus local minima, and the model permits supercooling and superheating. How far a real crystal goes depends on nucleation and defects, which a homogeneous energy does not contain.

The latent heat follows from the entropy. Apart from a background common to all phases, $S=-dg/dT=-\alpha_0s$ per volume. The heat released on cooling is therefore

$$L=T(S_{\rm high}-S_{\rm low})=T\alpha_0(s_{\rm low}-s_{\rm high}).$$

For C–T this is $398.15\times4.124\times10^5\times0.032813=5.39\times10^6$ J/m³. For T–O and O–R it is $2.80\times10^6$ and $1.41\times10^6$ J/m³. The more strongly polarized phase has the lower entropy, as it must if it is the one favoured by cooling.

**How many digits are justified?**

Suppose a coefficient $\alpha_j$, multiplying the invariant $I_j$, changes slightly. Let $\Delta$ mean low-temperature phase minus high-temperature phase. Both minima remain stationary, so the equal-energy condition changes by

$$\alpha_0\Delta s\,dT+\Delta I_j\,d\alpha_j=0,
\qquad
\frac{dT}{d\alpha_j}=-\frac{\Delta I_j}{\alpha_0\Delta s}.$$

Take $\alpha_{12}$ at T–O. Its invariant is zero in T and $s_O^2/4=0.002243$ C⁴/m⁸ in O, while $\alpha_0\Delta s=9.944\times10^3$ J/(m³ K). Half a unit in the last given digit of $\alpha_{12}$ is $5\times10^4$ J m⁵/C⁴, and it shifts the transition by

$$\frac{0.002243\times5\times10^4}{9.944\times10^3}=0.011\ \mathrm K.$$

A 1% increase of $\alpha_{12}$ would lower $T_{TO}$ by about 1.8 K at this order, because it raises the energy of O but not of T.

Adding the absolute shifts from all rounded coefficients, including $\alpha_0$, gives first-order bounds of 0.007, 0.06 and 0.09 K for C–T, T–O and O–R. One decimal is therefore the most this coefficient set supports, and for T–O and O–R that decimal is uncertain by about one unit. These bounds cover rounding with $T_0$ held fixed; they are not the error relative to a real crystal. A change of $T_0$ moves all three temperatures by the same amount, since the required values of $a$ stay unchanged.

The coefficients were fitted to data on BaTiO₃, so the temperatures are consequences of that fit rather than first-principles predictions. Clamping by a substrate, an applied field or a domain structure adds energy terms and changes the balance. The linear law for $a$ also fails near absolute zero: differentiating $a+f'(s)=0$ gives $ds/dT=-\alpha_0/f''(s)$, so the polarization still changes with temperature at 0 K. The third law forbids this. It requires the entropy to become independent of the field as $T\to0$, and the Maxwell relation $(\partial P/\partial T)_E=(\partial S/\partial E)_T$, written for the component along the field, then makes the slope of $P$ vanish. The search down to 0 K tests the polynomial, not the physics at that end. The numerical output below gives the values with more digits.

## Numbers as computed

```
alpha0 = 4.124e+05 J m/(C^2 K)
T0 = 388.15 K
alpha11 = -2.097e+08 J m^5/C^4
alpha12 = 7.974e+08 J m^5/C^4
alpha111 = 1.294e+09 J m^9/C^6
alpha112 = -1.95e+09 J m^9/C^6
alpha123 = -2.5e+09 J m^9/C^6
alpha1111 = 3.863e+10 J m^13/C^8
alpha1112 = 2.529e+10 J m^13/C^8
alpha1122 = 1.637e+10 J m^13/C^8
alpha1123 = 1.367e+10 J m^13/C^8
T: b = -2.097e+08 J m^5/C^4
T: c = 1.294e+09 J m^9/C^6, d = 3.863e+10 J m^13/C^8
O: b = 9.45e+07 J m^5/C^4
O: c = -1.64e+08 J m^9/C^6, d = 9.0131e+09 J m^13/C^8
R: b = 1.959e+08 J m^5/C^4
R: c = -3.8215e+08 J m^9/C^6, d = 4.4167e+09 J m^13/C^8
C-T: T = 398.147 K = 124.997 deg C
C-T: T from hull = 398.147 K
C-T: |P| = 0.00000 -> 0.18114 C/m^2
C-T: jump of |P| = 0.18114 C/m^2 = 18.114 uC/cm^2
C-T: P_z = 0.00000 -> 0.18114 C/m^2
C-T: shortest vector jump = 0.18114 C/m^2
C-T: s = 0.000000 -> 0.032813 C^2/m^4
C-T: a = 4.1229e+06 J m/C^2
C-T: equal energy G = -0.00 J/m^3
C-T: latent heat = 5.388e+06 J/m^3
C-T: least stiffness = 8.25e+06, 4.39e+07 J m/C^2
C-T: coefficient rounding bound = 0.007 K
T-O: T = 281.171 K = 8.021 deg C
T-O: T from hull = 281.172 K
T-O: |P| = 0.26571 -> 0.30775 C/m^2
T-O: jump of |P| = 0.04204 C/m^2 = 4.204 uC/cm^2
T-O: P_z = 0.26571 -> 0.21762 C/m^2
T-O: shortest vector jump = 0.22287 C/m^2
T-O: s = 0.070601 -> 0.094713 C^2/m^4
T-O: a = -4.4118e+07 J m/C^2
T-O: equal energy G = -2744891.15 J/m^3
T-O: latent heat = 2.796e+06 J/m^3
T-O: least stiffness = 2.27e+07, 5.07e+07 J m/C^2
T-O: coefficient rounding bound = 0.059 K
O-R: T = 202.181 K = -70.969 deg C
O-R: T from hull = 202.180 K
O-R: |P| = 0.34534 -> 0.36900 C/m^2
O-R: jump of |P| = 0.02367 C/m^2 = 2.367 uC/cm^2
O-R: P_z = 0.24419 -> 0.21304 C/m^2
O-R: shortest vector jump = 0.21755 C/m^2
O-R: s = 0.119259 -> 0.136164 C^2/m^4
O-R: a = -7.6694e+07 J m/C^2
O-R: equal energy G = -6257325.98 J/m^3
O-R: latent heat = 1.41e+06 J/m^3
O-R: least stiffness = 2.43e+07, 7.85e+07 J m/C^2
O-R: coefficient rounding bound = 0.093 K
```
